# Fermi level of 4H-SiC doped with nitrogen and excess vanadium: a program that tests the result

```python
"""Fermi level of 4H-SiC with nitrogen donors and a larger density of vanadium.

Result under test, for N_V > N_D:
    E_F = E_A + kT ln[(g0/gm) N_D/(N_V - N_D)]
E_F: Fermi level; E_A: vanadium acceptor level; both in eV from the
conduction edge. N_D, N_V: nitrogen and vanadium densities in cm^-3.
g0, gm: degeneracies of neutral (3d1) and negative (3d2) vanadium.
The full neutrality equation uses all many-electron states of two e orbitals.
Material inputs are rough values for 4H-SiC.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_EV = const.k / const.e
T = 300.0
KT = K_EV * T
N_D, N_V = 1e17, 3e17
E_A, E_DON = -0.9, -1.6          # vanadium acceptor and donor levels, eV
HUND = 0.3                       # exchange energy of the 3d shell, eV
GAP = 3.23
MASSES = (0.33, 0.58, 0.31)      # principal electron masses
VALLEYS = 3
HOLE_MASS = 1.0
NITROGEN_LEVELS = (-0.06, -0.12)  # hexagonal and cubic sites, equal shares
EPS_R = 9.7
MOBILITY = 300.0                 # cm^2/Vs


def band_density(mass, temp, valleys=1):
    """Effective density of states in cm^-3."""
    x = mass * const.m_e * const.k * temp / (2 * np.pi * const.hbar**2)
    return 2 * valleys * x**1.5 * 1e-6


def vanadium_spectrum():
    """Energies for 0 to 4 electrons in two interacting e orbitals."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    ann = []
    for i in range(4):
        m = np.eye(1)
        for j in range(4):
            m = np.kron(m, sign if j < i else lower if j == i else one)
        ann.append(m)
    cre = [m.T for m in ann]
    number = sum(c @ a for c, a in zip(cre, ann))
    u = E_A - E_DON + 3 * HUND
    coul = np.zeros((2, 2, 2, 2))
    for a in range(2):
        b = 1 - a
        coul[a, a, a, a] = u
        coul[a, b, a, b] = u - 2 * HUND
        coul[a, b, b, a] = HUND
        coul[a, a, b, b] = HUND
    ham = E_DON * number
    for a, b, c, d in np.argwhere(coul != 0):
        for s in range(2):
            for t in range(2):
                ham = ham + 0.5 * coul[a, b, c, d] * (
                    cre[2*a+s] @ cre[2*b+t] @ ann[2*d+t] @ ann[2*c+s])
    count = np.rint(np.diag(number)).astype(int)
    return [np.linalg.eigvalsh(ham[np.ix_(count == n, count == n)])
            for n in range(5)]


SPECTRUM = vanadium_spectrum()
GROUND = [levels[0] for levels in SPECTRUM]
DEGEN = [int(np.sum(levels - levels[0] < 1e-9)) for levels in SPECTRUM]
assert DEGEN[:3] == [1, 4, 3]
assert abs(GROUND[1] - GROUND[0] - E_DON) < 1e-10
assert abs(GROUND[2] - GROUND[1] - E_A) < 1e-10
G0, GM = DEGEN[1], DEGEN[2]


def vanadium_fractions(ef, kt):
    """Probabilities of 0 to 4 electrons, from the complete spectrum."""
    expo = [-(levels - n * ef) / kt for n, levels in enumerate(SPECTRUM)]
    top = max(x.max() for x in expo)
    weights = np.array([np.exp(x - top).sum() for x in expo])
    return weights / weights.sum()


def carriers(ef, temp):
    kt = K_EV * temp
    mass_e = np.prod(MASSES)**(1 / 3)
    n = band_density(mass_e, temp, VALLEYS) * np.exp(ef / kt)
    p = band_density(HOLE_MASS, temp) * np.exp((-GAP - ef) / kt)
    return n, p


def neutral_nitrogen(ef, kt):
    return np.mean([1 / (1 + 0.5 * np.exp((e - ef) / kt))
                    for e in NITROGEN_LEVELS])


def solve_fermi(n_v, temp=T, shallow_acceptors=0.0):
    kt = K_EV * temp

    def charge(ef):
        n, p = carriers(ef, temp)
        electrons = np.dot(np.arange(5), vanadium_fractions(ef, kt))
        donors = N_D * (1 - neutral_nitrogen(ef, kt))
        return p - n + donors + n_v * (1 - electrons) - shallow_acceptors
    return brentq(charge, -3.2, -0.01, xtol=1e-13)


def closed_fermi(ratio_g, temp=T, electrons=N_D):
    return E_A + K_EV * temp * np.log(ratio_g * electrons / (N_V - electrons))


def occupied(ef, level):
    return 1 / (1 + G0 / GM * np.exp((level - ef) / KT))


# Closed result against full neutrality and against counting arrangements.
ef = closed_fermi(G0 / GM)
ef_full = solve_fermi(N_V)
assert abs(ef - ef_full) < 1e-8


def log_arrangements(m, sites):
    return (math.lgamma(sites + 1) - math.lgamma(m + 1)
            - math.lgamma(sites - m + 1)
            + m * math.log(GM) + (sites - m) * math.log(G0))


sites, filled = 300000, 100000
slope = (log_arrangements(filled + 1, sites)
         - log_arrangements(filled - 1, sites)) / 2
ef_count = E_A - KT * slope
assert abs(ef_count - ef) < 1e-6

# Conduction-band density from an integral over wave vectors (1/nm).
axis_integrals = []
for mass in MASSES:
    a = const.hbar**2 / (2 * mass * const.m_e * const.k * T) * 1e18
    axis_integrals.append(quad(lambda k: np.exp(-a * k * k) / (2 * np.pi),
                               -np.inf, np.inf)[0])
nc_integral = 2 * VALLEYS * np.prod(axis_integrals) * 1e21
nc = band_density(np.prod(MASSES)**(1 / 3), T, VALLEYS)
assert abs(nc_integral / nc - 1) < 1e-7

n, p = carriers(ef_full, T)
fractions = vanadium_fractions(ef_full, KT)
n_neutral = neutral_nitrogen(ef_full, KT)
assert abs(fractions[2] - N_D / N_V) < 1e-8
assert max(n / N_D, p / N_D, n_neutral, fractions[0]) < 1e-9
resistivity = 1 / (const.e * n * MOBILITY)

# Pinning must appear only when vanadium outnumbers nitrogen.
sweep = [(x, solve_fermi(x)) for x in (0.0, 5e16, 9e16, 1.1e17, 2e17, 3e17)]
assert sweep[2][1] > -0.3 and sweep[3][1] < -0.8

# Effects left out of the simple model.
ef_equal = closed_fermi(1.0)
ef_split_large = closed_fermi(2 / 3)
split = 0.002
shift_split = KT * np.log((1 + np.exp(-split / KT)) / 2)
ef_sites = brentq(lambda x: (occupied(x, E_A + 0.05)
                             + occupied(x, E_A - 0.05)) / 2 - N_D / N_V,
                  -1.3, -0.5)
residual = 1e16
ef_residual = solve_fermi(N_V, shallow_acceptors=residual)
assert abs(ef_residual - closed_fermi(G0 / GM, electrons=N_D-residual)) < 1e-8
vac_level, vac_density = -0.65, 1e15
vac_weight = np.exp(2 * (ef - vac_level) / KT)
vac_fraction = vac_weight / (1 + vac_weight)
ef_hot = solve_fermi(N_V, temp=600.0)
n_hot = carriers(ef_hot, 600.0)[0]
assert abs(ef_hot - closed_fermi(G0 / GM, temp=600.0)) < 1e-5

# Linear screening by electrons that redistribute among vanadium atoms.
step = 1e-5
response = N_V * (occupied(ef + step, E_A)
                  - occupied(ef - step, E_A)) / (2 * step)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e9  # eV nm
screen = 1 / np.sqrt(4 * np.pi * coulomb * response * 1e-21)     # nm
variance = N_D * 1e-21 * quad(
    lambda r: 4 * np.pi * (coulomb * np.exp(-r / screen))**2,
    0, 40 * screen)[0]
sigma = np.sqrt(variance)
assert abs(variance / (2*np.pi*N_D*1e-21*coulomb**2*screen) - 1) < 1e-7
cloud_energy = -0.5 * coulomb * quad(
    lambda r: np.exp(-r / screen) / screen**2, 0, 40 * screen)[0]
assert abs(cloud_energy + coulomb / (2 * screen)) < 1e-8
nodes, weights = np.polynomial.hermite.hermgauss(40)
ef_broad = brentq(lambda x: np.dot(weights, occupied(
    x, E_A + np.sqrt(2) * sigma * nodes)) / np.sqrt(np.pi) - N_D / N_V,
    -1.2, -0.6)

print(f"temperature = {T:.0f} K; kT = {KT:.6f} eV")
print(f"nitrogen = {N_D:.1e} cm^-3; vanadium = {N_V:.1e} cm^-3")
print(f"V acceptor, donor levels from Ec = {E_A:.2f}, {E_DON:.2f} eV")
print(f"3d exchange energy (rough model) = {HUND:.2f} eV")
print(f"ground degeneracies of V+, V0, V- = {DEGEN[:3]}")
print(f"first excited 3d2 state above triplet = "
      f"{SPECTRUM[2][3] - SPECTRUM[2][0]:.3f} eV")
print(f"gap (rough) = {GAP:.2f} eV")
print(f"electron masses (rough) = {MASSES} m_e; valleys = {VALLEYS}")
print(f"hole density-of-states mass (rough) = {HOLE_MASS:.1f} m_e")
print(f"nitrogen levels from Ec (rough) = {NITROGEN_LEVELS} eV")
print(f"conduction density of states Nc = {nc:.3e} cm^-3")
print(f"valence density of states Nv = {band_density(HOLE_MASS,T):.3e} cm^-3")
print(f"charged vanadium fraction = {fractions[2]:.6f}")
print(f"V-/V0 ratio = {fractions[2] / fractions[1]:.6f}")
print(f"kT ln[(g0/g-) ND/(NV-ND)] = {1000 * (ef - E_A):.3f} meV")
print(f"EF from Ec, closed formula = {ef:.6f} eV")
print(f"EF from Ec, full neutrality = {ef_full:.6f} eV")
print(f"EF from Ec, counting arrangements = {ef_count:.6f} eV")
print(f"EF above valence edge = {GAP + ef:.4f} eV")
print(f"EF above middle of gap = {GAP / 2 + ef:.4f} eV")
print(f"free electrons = {n:.3e} cm^-3; holes = {p:.3e} cm^-3")
print(f"neutral nitrogen fraction = {n_neutral:.3e}")
print(f"V+ fraction = {fractions[0]:.3e}")
print(f"mobility (rough) = {MOBILITY:.0f} cm^2/Vs")
print(f"resistivity (rough) = {resistivity:.2e} ohm cm")
for density, energy in sweep:
    print(f"sweep: vanadium {density:.1e} cm^-3, EF-Ec = {energy:.4f} eV")
print(f"EF-Ec for g0/g- = 1: {ef_equal:.4f} eV")
print(f"EF-Ec for g0/g- = 2/3: {ef_split_large:.4f} eV")
print(f"3d1 splitting {1000*split:.1f} meV: "
      f"EF shift = {1000*shift_split:.2f} meV")
print(f"site levels at EA +/- 0.05 eV: EF-Ec = {ef_sites:.4f} eV")
print(f"shallow acceptors {residual:.1e} cm^-3: EF-Ec = {ef_residual:.4f} eV")
print(f"C vacancies (rough) = {vac_density:.1e} cm^-3; "
      f"0/2- level = {vac_level:.2f} eV")
print(f"doubly negative C-vacancy fraction = {vac_fraction:.2e}")
print(f"largest possible C-vacancy charge / ND = {2*vac_density/N_D:.3f}")
print(f"dielectric constant (rough) = {EPS_R:.1f}")
print(f"screening length = {screen:.2f} nm")
print(f"rms Coulomb disorder = {1000 * sigma:.2f} meV")
print(f"EF shift from Gaussian disorder = {1000 * (ef_broad - ef):.2f} meV")
print(f"screening energy of one V- = {1000 * cloud_energy:.2f} meV")
print(f"600 K: EF-Ec = {ef_hot:.4f} eV; electrons = {n_hot:.3e} cm^-3")
print("done: every assertion held")
```

Running it gives:

```
temperature = 300 K; kT = 0.025852 eV
nitrogen = 1.0e+17 cm^-3; vanadium = 3.0e+17 cm^-3
V acceptor, donor levels from Ec = -0.90, -1.60 eV
3d exchange energy (rough model) = 0.30 eV
ground degeneracies of V+, V0, V- = [1, 4, 3]
first excited 3d2 state above triplet = 0.600 eV
gap (rough) = 3.23 eV
electron masses (rough) = (0.33, 0.58, 0.31) m_e; valleys = 3
hole density-of-states mass (rough) = 1.0 m_e
nitrogen levels from Ec (rough) = (-0.06, -0.12) eV
conduction density of states Nc = 1.834e+19 cm^-3
valence density of states Nv = 2.509e+19 cm^-3
charged vanadium fraction = 0.333333
V-/V0 ratio = 0.500000
kT ln[(g0/g-) ND/(NV-ND)] = -10.482 meV
EF from Ec, closed formula = -0.910482 eV
EF from Ec, full neutrality = -0.910482 eV
EF from Ec, counting arrangements = -0.910482 eV
EF above valence edge = 2.3195 eV
EF above middle of gap = 0.7045 eV
free electrons = 9.288e+03 cm^-3; holes = 2.713e-20 cm^-3
neutral nitrogen fraction = 5.770e-14
V+ fraction = 4.350e-13
mobility (rough) = 300 cm^2/Vs
resistivity (rough) = 2.24e+12 ohm cm
sweep: vanadium 0.0e+00 cm^-3, EF-Ec = -0.1427 eV
sweep: vanadium 5.0e+16 cm^-3, EF-Ec = -0.1625 eV
sweep: vanadium 9.0e+16 cm^-3, EF-Ec = -0.2061 eV
sweep: vanadium 1.1e+17 cm^-3, EF-Ec = -0.8330 eV
sweep: vanadium 2.0e+17 cm^-3, EF-Ec = -0.8926 eV
sweep: vanadium 3.0e+17 cm^-3, EF-Ec = -0.9105 eV
EF-Ec for g0/g- = 1: -0.9179 eV
EF-Ec for g0/g- = 2/3: -0.9284 eV
3d1 splitting 2.0 meV: EF shift = -0.98 meV
site levels at EA +/- 0.05 eV: EF-Ec = -0.9286 eV
shallow acceptors 1.0e+16 cm^-3: EF-Ec = -0.9145 eV
C vacancies (rough) = 1.0e+15 cm^-3; 0/2- level = -0.65 eV
doubly negative C-vacancy fraction = 1.77e-09
largest possible C-vacancy charge / ND = 0.020
dielectric constant (rough) = 9.7
screening length = 14.42 nm
rms Coulomb disorder = 14.13 meV
EF shift from Gaussian disorder = -1.21 meV
screening energy of one V- = -5.15 meV
600 K: EF-Ec = -0.9210 eV; electrons = 9.531e+11 cm^-3
done: every assertion held
```
